Stray field in an infinite square array of perpendicular magnetic bits

**Question**

I am working on an exercise about a magnetic memory array. Identical bits sit on a square grid of pitch a, and all are magnetised along +z, perpendicular to the plane. I must treat each bit as a point dipole m and find the stray field at one bit from all the others in an infinite array. The exercise calls the number I am after a "lattice constant", which confuses me because a is already the pitch.

I took the eight surrounding bits and got a factor 4 + √2 ≈ 5.41 in front of μ₀m/(4πa³). I expected the rest to be a small correction, but the next ring of 16 bits raises the factor to 6.81. Does the sum converge? How do I get the full number without adding millions of terms, and how wrong is it to stop at eight? I would also like to know whether the field matters for data retention in a real cell, where the bits are discs and not points.

**Answer**

Your factor for the eight neighbours is right, and the sum does converge, though slowly. The number you want is a dimensionless lattice sum. It has nothing to do with the length a, so I will call it S.

**The field of one bit**

Outside a dipole m along z, the field is B = −μ₀∇ψ with

ψ = m z/(4πr³), r² = x² + y² + z².

The derivatives are

∂ψ/∂x = −3m x z/(4πr⁵), and likewise for y,
∂ψ/∂z = (m/4π)(1/r³ − 3z²/r⁵).

All bits lie in the plane z = 0. There the in-plane components vanish and

B_z = −μ₀m/(4πr³).

The minus sign has a simple meaning: the field lines leave the top of the bit and come back down beside it. Every neighbour therefore pushes against the common magnetisation.

With sites at r = a√(i² + j²), the total field at the origin is

B_z = −(μ₀m/4πa³) S, S = Σ′ (i² + j²)^(−3/2),

where the prime leaves out i = j = 0, the bit's own field.

**Why the sum converges**

Group the sites into square rings. Ring n has 8n sites, none closer than n pitches, so it contributes at most 8n/n³ = 8/n². The sum of 1/n² is finite. Since all terms have the same sign, the order of summation does not affect the result.

The first three rings are

ring 1: 4 + 4/2^(3/2) = 5.41421
ring 2: 4/8 + 8/5^(3/2) + 4/8^(3/2) = 1.39232
ring 3: 4/27 + 8/10^(3/2) + 8/13^(3/2) + 4/18^(3/2) = 0.62419

and the running totals are 5.41421, 6.80653 and 7.43072.

**Replacing the far sites by an integral**

Add the block |i|, |j| ≤ N explicitly. Each remaining site sits at the centre of a unit cell, and these cells fill the plane outside a square of half-width L = N + 1/2. Replace the sum over them by the integral of 1/r³ over that region.

By symmetry, take eight times the wedge 0 ≤ θ ≤ π/4, in which r runs from L/cos θ to infinity:

T = 8 ∫₀^(π/4) dθ ∫ r dr/r³ = (8/L) ∫₀^(π/4) cos θ dθ = 4√2/L.

This explains the slow convergence. The number of sites at distance r grows like r while each field falls like 1/r³, so the part still missing falls only like 1/L.

**How good is the replacement?**

Let f = 1/r³. Within the cell centred on R, at offset w, Taylor's theorem gives

f(R + w) = f(R) + w·∇f(R) + ½|w|² f″,

where f″ is the second derivative along w, taken somewhere between R and R + w. The linear term averages to zero over the cell. The average of |w|² is 1/12 + 1/12 = 1/6. If c is the cosine of the angle between w and the position vector, then

f″ = (15c² − 3)/r⁵,

which lies between −3/r⁵ and 12/r⁵. The cell average of f therefore differs from f(R) by at most

½ · 12 · (1/6)/r_min⁵ = 1/r_min⁵,

where r_min is the smallest distance from the origin to the cell. A unit cell has diagonal √2, so r_min ≥ |y| − √2 for every point y in it. The error of one cell is then at most the integral of (|y| − √2)⁻⁵ over that cell. Add all the cells and enlarge the region to everything outside the circle of radius L. With q = L − √2 > 0 and s = r − √2,

error ≤ 2π ∫_q^∞ (s + √2)/s⁵ ds = 2π [1/(3q³) + √2/(4q⁴)].

For N = 20 we have L = 20.5 and q = 19.09. The block sum, added by computer, is 8.75775, so

S ≈ 8.75775 + 5.65685/20.5 = 9.03369,

with an error no larger than 0.00032. This establishes S = 9.03 to two decimals.

**A version you can do by hand**

The average of the second-order term can be kept instead of merely bounded. Over a unit cell it equals (1/24)∇²f. In the plane ∇²(r⁻³) = 9r⁻⁵, so to this order

cell average of f = f(R) + (3/8)R⁻⁵.

The sum over far sites is thus slightly smaller than the integral. The correction needs

8 ∫₀^(π/4) (cos³θ/3L³) dθ = (8/3L³)[sin θ − sin³θ/3]₀^(π/4) = (8/3L³) · 5/(6√2) = 10√2/(9L³).

Multiplying by 3/8 gives

S ≈ (block sum) + 4√2/L − 5√2/(12L³).

For N = 3, L = 3.5:

S ≈ 7.43072 + 1.61624 − 0.01374 = 9.0332.

With a much larger block the same formula settles at S = 9.0336. As an outside check, which I do not prove here, the closed form 4ζ(3/2)β(3/2), with β(s) = 1 − 3⁻ˢ + 5⁻ˢ − …, gives the same value.

**What stopping at eight costs**

The share of the eight neighbours is

(4 + √2)/S = 5.4142/9.0336 = 59.9 percent.

The four nearest alone supply 44.3 percent, and a 5 × 5 block reaches 75.3 percent. Stopping at eight therefore underestimates the field by 40 percent of its full value.

From the leading tail, the missing fraction is about 4√2/(SL) = 0.63/L. Direct summation shows that a block 13 bits wide is needed to reach 90 percent at its centre, and one 127 bits wide to reach 99 percent.

**Edges and other data patterns**

A bit in the outermost row of a half-infinite array keeps its own row and loses one side. The row contributes 2ζ(3), where ζ(3) = Σ 1/n³ = 1.2021. Each side contributes (S − 2ζ(3))/2. Hence

S_edge = 2ζ(3) + (S − 2ζ(3))/2 = S/2 + ζ(3) = 5.72.

A corner bit keeps two half-rows, worth ζ(3) each, and one open quadrant, worth (S − 4ζ(3))/4:

S_corner = 2ζ(3) + (S − 4ζ(3))/4 = S/4 + ζ(3) = 3.46.

For stored data, each neighbour's term carries a sign ±1. If the signs are independent and equally likely, the mean field is zero and the cross terms in the mean square cancel. The root-mean-square factor is then √(Σ′ r⁻⁶) = 2.16, with r in pitches. The aligned pattern is the extreme case, because every neighbour then opposes the bit. If you reverse only the central bit, the same field supports it.

**Numbers for a memory cell**

Take round values in the regime of perpendicular CoFeB/MgO tunnel junctions for spin-transfer memory: free-layer diameter 30 nm, thickness t = 1.5 nm, magnetisation M = 1.0 MA/m, pitch 60 nm, effective anisotropy field B_k = 400 mT and temperature 300 K. These are rough typical values, not data for a particular product. With radius R = 15 nm,

m = πR²tM = π(15×10⁻⁹)²(1.5×10⁻⁹)(10⁶) = 1.060×10⁻¹⁸ A m².

Since μ₀/4π is very nearly 10⁻⁷ T m/A, one neighbour at one pitch gives

10⁻⁷ × 1.060×10⁻¹⁸/(60×10⁻⁹)³ T = 0.491 mT

in magnitude. With one more digit kept, the eight neighbours give 0.4909 × 5.414 = 2.66 mT, and the whole array gives 0.4909 × 9.034 = 4.43 mT, both directed along −z. An edge bit feels 2.81 mT, a corner bit 1.70 mT, and random data give 1.06 mT rms.

**Effect on retention**

Treat the free layer as one rigid moment at angle θ to +z, in an opposing field of magnitude B < B_k, with the neighbours held fixed. Its energy is

U = (mB_k/2) sin²θ + mB cos θ.

The starting state θ = 0 has U = mB. The derivative is

dU/dθ = m sin θ (B_k cos θ − B),

so the top of the barrier is at cos θ = b, where b = B/B_k. There

U_top = (mB_k/2)(1 − b²) + mB_k b² = (mB_k/2)(1 + b²).

Subtracting mB = (mB_k/2)(2b) gives

barrier = (mB_k/2)(1 − b)².

Without stray field the barrier is mB_k/2 = 1.32 eV, or 51.2 kT. The array gives b = 4.434/400 = 0.0111, so the barrier falls by 51.2 × (2b − b²) = 1.13 kT, to 50.1 kT. If the attempt rate is held fixed, the retention time is proportional to exp(barrier/kT) and shrinks by e^1.13 ≈ 3.1. A field of about 1 percent of B_k thus has a visible effect, because the barrier is many times kT.

**Discs instead of points**

The energy of a uniformly magnetised disc depends on the field averaged over its volume. We therefore average the dipole kernel over source and victim. The difference w of two random in-plane positions, one in each disc, has mean square R²/2 + R²/2 = R². To second order,

⟨|r + w|⁻³⟩ = r⁻³ + (R²/4)(9r⁻⁵) = r⁻³[1 + 9R²/(4r²)].

A height difference h multiplies the in-plane kernel by 1 − 9h²/(2r²), to the same order. Since ⟨h²⟩ = t²/12 + t²/12 = t²/6, the combined factor is

1 + (9/4)(R² − t²/3)/r².

Summed over the lattice, this correction is 7.9 percent of the point-dipole field. Averaging the kernel numerically over both discs for the first six rings, and using the factor above farther out, gives 9.2 percent. The field becomes 4.84 mT and the retention factor 3.4. The correction favours close neighbours, so the share of the eight rises to 62.8 percent. The 60 percent figure belongs to point dipoles, or to discs small compared with the pitch.

**How this compares with a real device**

The 60 nm pitch is tight. In embedded memories the access transistor usually sets a considerably larger one. With the same free layers, doubling the pitch cuts the point-dipole field by eight, to about 0.55 mT.

The assumption to watch most closely is that each cell's fixed reference stack produces no net field. Consider a single uncompensated reference layer with the same M, R and t, separated from the free layer by 1 nm. Its top and bottom faces act as oppositely charged discs. On the axis, at distances h₁ = 1.75 nm and h₂ = 3.25 nm from these faces, to the centre of the free layer,

B = (μ₀M/2)[h₂/√(R² + h₂²) − h₁/√(R² + h₁²)] = 60 mT.

Real stacks use opposed layers to cancel most of this. At that central point, a residual of only 7.4 percent would match the point-dipole field of the whole array. The barrier depends on the average over the free layer, where the reference field is larger, about 77 mT, so a residual of about 6 percent is enough. Such a residual would not change with the stored data, whereas the array field does.

Temperature matters too. At 85 °C the larger kT alone reduces the barrier from 51.2 to 42.9 kT, with the barrier energy held fixed. Magnetisation and anisotropy also fall on heating, which lowers it further.

Finally, a real disc may reverse by a moving domain wall instead of rotating rigidly. For exchange stiffness A and anisotropy K = MB_k/2, the wall energy per area satisfies

∫(Aθ′² + K sin²θ)dx ≥ 2√(AK) ∫ sin θ |θ′| dx = 4√(AK),

with equality for the best profile. Taking a rough A = 15 pJ/m and a straight wall across the diameter gives 75 kT, above the 51 kT for rigid rotation. A straight wall therefore does not undercut rigid rotation here. The comparison is rough, because the wall width π√(A/K) ≈ 27 nm is nearly the disc diameter, and this cell sits at the edge of partly non-uniform reversal. With a purely local K, the in-plane state at the top of the barrier gives way to the lowest non-uniform mode of the disc when A(1.84/R)² < K, that is for A below about 13 pJ/m or a diameter above about 32 nm. Part of B_k comes from the disc's own magnetostatic energy, which is not local. When this is allowed for, a slightly non-uniform path already lies a few tenths of kT below rigid rotation at A = 15 pJ/m. The 51 kT is therefore a close upper estimate. The wall energy grows like the diameter and the rigid barrier like its square, so in this estimate the straight wall becomes the cheaper route above a diameter of (16/π)√(A/K) ≈ 44 nm, with partly non-uniform reversal setting in well before that.

The numerical output below lists most of these values, many with further digits.

Numbers as computed

```
Lattice sum S: 9.033622
Closed form 4 zeta(3/2) beta(3/2): 9.033622
N=1: block sum 5.41421, with corrected tail 9.01086
N=2: block sum 6.80653, with corrected tail 9.03156
N=3: block sum 7.43072, with corrected tail 9.03322
N=20: block sum 8.75775, plus integral 9.03369
N=20: proven error bound 0.00032
Four nearest: 44.28 % of S
Eight nearest: sum 5.41421, share 59.93 %
Share of 5 x 5 block: 75.35 %
Block width for 90 %: 13 bits
Block width for 99 %: 127 bits
zeta(3): 1.20206
Edge sum 5.7189, corner sum 3.4605
Random-data rms factor: 2.1585
Diameter 30.0 nm, thickness 1.5 nm
Pitch: 60.0 nm
Magnetisation: 1.00 MA/m
Anisotropy field: 400 mT
Temperature: 300 K
Moment: 1.0603e-18 A m^2
One neighbour at one pitch: -0.4909 mT
Eight neighbours: -2.658 mT
Whole array: -4.434 mT
Edge bit -2.807 mT, corner bit -1.699 mT
Random data, rms: 1.060 mT
Array field / anisotropy field: 1.109 %
Barrier without stray field: 1.3236 eV
Barrier / kT without stray field: 51.20
Barrier / kT with array field: 50.07
Barrier loss: 1.129 kT
Retention shortened by factor: 3.09
Disc-averaged lattice sum: 9.8682
Disc-size correction: 9.24 %, leading term 7.90 %
Array field with discs: -4.844 mT
Eight-neighbour share with discs: 62.76 %
Retention factor with discs: 3.43
Spacer to reference layer: 1.0 nm
Uncompensated reference layer: +60.24 mT
Imbalance equal to array field: 7.36 %
Barrier / kT at 358.15 K, no stray field: 42.88
Exchange stiffness: 15 pJ/m
Domain-wall barrier / kT at 300 K: 75.27
```
